# Width and energy of a stacking boundary in a layered telluride

Two layers of a van der Waals telluride can rest on each other in more than one stacking. Where two stackings meet in the same sheet, the relative position of the layers must change from one to the other. A sudden change strains the layers strongly. A gradual change leaves a wide strip in unfavourable registry. This problem finds the compromise, first in general and then for a bilayer of MoTe$_2$.

**Setting.** The boundary is straight and uniform along its length, and $x$ is the distance across it. Layers 1 and 2 have in-plane displacements $u_1(x)$ and $u_2(x)$ along one fixed direction, and the relative slip is $u=u_2-u_1$. The stacking is $u=0$ far to the left and $u=b$ far to the right. The registry energy per area is modelled as

$$V(u)=V_0\sin^2\frac{\pi u}{b},$$

so $V_0$ is the full barrier between the stackings. The layers are kept flat, as on a flat support, but can slide freely in their planes. Elasticity is linear, and the slip varies slowly on the scale of the atomic rows. All wall energies are per unit length of wall.

## (a) Which stiffness opposes the slip?

*Layer $i$ stores the elastic energy $\tfrac12K_iu_i'^2$ per area. Express the total through the slip $u$, for layers that are free to move.*

**Solution.** If the slip is normal to the wall, $u_i'$ is a stretch with no strain along the wall, and $K_i$ is the two-dimensional modulus $C_{11}$. If the slip is parallel to the wall, $u_i'$ is a shear strain, and $K_i$ is the shear modulus $G$. These are called the tensile wall and the shear wall.

Let $S=K_1+K_2$ and define the weighted mean $U=(K_1u_1+K_2u_2)/S$. Solving for the displacements gives

$$u_1=U-\frac{K_2}{S}u,\qquad u_2=U+\frac{K_1}{S}u .$$

In $\tfrac12K_1u_1'^2+\tfrac12K_2u_2'^2$ the cross terms are $-K_1K_2U'u'/S$ and $+K_1K_2U'u'/S$, which cancel. The terms in $u'^2$ add to

$$\frac{K_1K_2^2+K_2K_1^2}{2S^2}u'^2=\frac{K_1K_2}{2S}u'^2 .$$

The elastic energy per area is therefore

$$\tfrac12SU'^2+\tfrac12Ku'^2,\qquad K=\frac{K_1K_2}{K_1+K_2}.$$

The registry energy does not contain $U$, so free layers lower their energy by taking $U'=0$. What remains is

$$E[u]=\int_{-\infty}^{\infty}\left[\frac K2u'^2+V(u)\right]dx .$$

Two identical layers give $K=K_1/2$. If layer 2 is rigid, $K_2\to\infty$ and $K\to K_1$. The softer layer takes the larger part of the slip, since $u_1'=-K_2u'/S$.

## (b) What does the competition alone predict?

*Let the slip rise linearly from 0 to $b$ over a length $\lambda$. Find the best $\lambda$ and its energy.*

**Solution.** On the ramp $u'=b/\lambda$, so the elastic part is $\tfrac12K(b/\lambda)^2\lambda=Kb^2/(2\lambda)$. The slip passes uniformly through one period of $\sin^2$, whose mean is $\tfrac12$, so the registry part is $V_0\lambda/2$. Thus

$$E(\lambda)=\frac{Kb^2}{2\lambda}+\frac{V_0\lambda}{2},\qquad
\frac{dE}{d\lambda}=-\frac{Kb^2}{2\lambda^2}+\frac{V_0}{2}=0 .$$

This gives $\lambda=b\sqrt{K/V_0}$. Each term then equals $\tfrac12b\sqrt{KV_0}$, and the total is

$$E_{\text{ramp}}=b\sqrt{KV_0}.$$

Strain favours a wide wall and registry a narrow one. Because the ramp is one particular trial shape, its energy is an upper bound on the minimum.

## (c) When can an isolated wall be at rest?

*Derive the equation of equilibrium, and find what it demands of the two stackings for a general $V(u)$.*

**Solution.** Vary $u$ by $\delta u$ with fixed ends. After integration by parts,

$$\delta E=\int\left[-Ku''+\frac{dV}{du}\right]\delta u\,dx=0
\quad\Rightarrow\quad Ku''=\frac{dV}{du}.$$

Multiplying by $u'$ turns both sides into total derivatives:

$$\frac{d}{dx}\left[\frac K2u'^2-V(u)\right]=0 .$$

The bracket is constant. Far from the wall $u'=0$, so the constant is $-V(0)$ on the left and $-V(b)$ on the right. An isolated wall can rest only if $V(0)=V(b)$. If the stackings differ in energy by $\Delta$ per area, moving the wall by $\delta x$ changes the energy by $\Delta\,\delta x$ in size, and the wall is pushed toward the costlier stacking.

In our potential both ends have $V=0$. The constant is then zero, and $\tfrac K2u'^2=V$ at every point.

## (d) What are the profile and the width?

*Find the slip that minimizes $E[u]$, and show that no other shape has lower energy.*

**Solution.** Expanding the square below shows that

$$\frac K2u'^2+V=\frac12\left(\sqrt K\,u'-\sqrt{2V}\right)^2+\sqrt{2KV}\,u' .$$

The last term integrates to a quantity fixed by the ends:

$$\int_{-\infty}^{\infty}\sqrt{2KV(u)}\,u'\,dx=\int_0^b\sqrt{2KV(u)}\,du .$$

This holds even if $u$ goes back and forth, because the integrand is the derivative of a function of $u$ alone. The square is never negative, so

$$E[u]\ge\int_0^b\sqrt{2KV(u)}\,du ,$$

with equality when $u'=\sqrt{2V/K}$. For $0<u<b$ this reads

$$\frac{du}{dx}=\sqrt{\frac{2V_0}{K}}\,\sin\frac{\pi u}{b}.$$

Separate the variables and use $\int du/\sin(\pi u/b)=(b/\pi)\ln\tan(\pi u/2b)$. With the wall centre, $u=b/2$, placed at $x=0$,

$$\frac b\pi\ln\tan\frac{\pi u}{2b}=\sqrt{\frac{2V_0}{K}}\,x .$$

Solving for $u$ gives

$$u(x)=\frac{2b}{\pi}\arctan e^{x/\ell},\qquad \ell=\frac b\pi\sqrt{\frac{K}{2V_0}} .$$

This is the sine-Gordon soliton. To find its strain, write $\tan(\pi u/2b)=e^{x/\ell}$. Then

$$\sin\frac{\pi u}{b}=\frac{2e^{x/\ell}}{1+e^{2x/\ell}}=\operatorname{sech}\frac x\ell,\qquad
u'=\frac{b}{\pi\ell}\operatorname{sech}\frac x\ell ,$$

because $\sqrt{2V_0/K}=b/(\pi\ell)$. Define the width $w$ as the length in which the central slope would carry the slip through $b$:

$$w=\frac{b}{u'(0)}=\pi\ell=b\sqrt{\frac{K}{2V_0}} .$$

Another measure is the full width at half maximum of the strain. It follows from $\cosh(x/\ell)=2$ and equals $2\,\mathrm{arcosh}(2)\,\ell\approx2.63\,\ell$. The tails fall as $e^{-|x|/\ell}$, so the result applies to walls separated by many $\ell$.

## (e) What is the energy of the wall?

*Evaluate the bound, divide it between strain and registry, and compare it with the ramp.*

**Solution.** The minimum energy is

$$\sigma=\sqrt{2KV_0}\int_0^b\sin\frac{\pi u}{b}\,du
=\sqrt{2KV_0}\;\frac b\pi\bigl[1-\cos\pi\bigr]=\frac{2b}{\pi}\sqrt{2KV_0}.$$

From the width, $V_0w=b\sqrt{KV_0/2}=\tfrac12b\sqrt{2KV_0}$, so also $\sigma=(4/\pi)V_0w$. Part (c) showed that strain and registry energies are equal at every point, so each contributes $\sigma/2$.

The ramp energy exceeds this by the factor

$$\frac{b\sqrt{KV_0}}{(2\sqrt2/\pi)\,b\sqrt{KV_0}}=\frac{\pi}{2\sqrt2}\approx1.111,$$

and its length is $\sqrt2\,w$. A stiffer layer makes the wall both wider and costlier. A higher barrier makes it narrower and costlier:

$$w\propto b\sqrt{K/V_0},\qquad \sigma\propto b\sqrt{KV_0}.$$

As $V_0\to0$ the width diverges and the energy vanishes. A high barrier eventually makes $\ell$ comparable to the row spacing, where the continuum description fails.

A numerical test used two chains with $K_1=1$, $K_2=3$, $V_0=0.2$ and $b=1.3$ in consistent units, with grid spacing $\ell/25$. They were relaxed from a ramp. The energy was 0.99998 and the width 1.00013 of the formula values, and layer 1 took 0.75 of the slip, as part (a) requires.

## (f) Does a threefold registry potential change the result?

*In a hexagonal bilayer the simplest registry energy is*

$$V_3=2V_0\left[\tfrac32+\cos\theta_1+\cos\theta_2+\cos\theta_3\right],\qquad \theta_1+\theta_2+\theta_3=0 .$$

*On the straight line between neighbouring minima, $\theta_1=\theta_2=\theta$ and $\theta_3=-2\theta$, with $\theta=\tfrac{2\pi}{3}(1+u/b)$. Find the new width and energy.*

**Solution.** With $\cos2\theta=2\cos^2\theta-1$,

$$V_3=2V_0\left[\tfrac12+2\cos\theta+2\cos^2\theta\right]=4V_0\left(\cos\theta+\tfrac12\right)^2 .$$

This vanishes at $\theta=2\pi/3$ and $4\pi/3$, which are $u=0$ and $u=b$. Midway, at $\theta=\pi$, it equals $V_0$, so the barrier is the same as before. The central slope $\sqrt{2V_0/K}$ depends only on that barrier, and therefore $w$ is unchanged. The tails do change: the curvature at the minima is $8\pi^2V_0/(3b^2)$ instead of $2\pi^2V_0/b^2$, so they decay over the shorter length $\tfrac{\sqrt3}{2}\ell$.

The bound of part (d) holds for this potential too. Using $du=(3b/2\pi)\,d\theta$ and $\cos\theta+\tfrac12\le0$ on the interval,

$$\sigma_3=2\sqrt{2KV_0}\,\frac{3b}{2\pi}\int_{2\pi/3}^{4\pi/3}\left(-\cos\theta-\tfrac12\right)d\theta
=\frac{3b}{\pi}\sqrt{2KV_0}\left(\sqrt3-\frac\pi3\right).$$

The ratio is $\sigma_3/\sigma=\tfrac32(\sqrt3-\pi/3)\approx1.027$.

The layers could also slip sideways, off the straight line. A sideways slip $t$ adds $+\kappa t$ to $\theta_1$ and $-\kappa t$ to $\theta_2$, where $\kappa$ is a constant. The force along $t$ cancels at $t=0$, and the curvature there is $-4V_0\kappa^2\cos\theta$. This is positive between the minima, where $\cos\theta<0$, so the straight path is stable against small sideways slip. The argument needs elastic energy without coupling between the two slip components, which holds for pure shear and pure tensile walls in an elastically isotropic layer. At intermediate orientations the path may curve, and the result does not cover them.

## (g) How wide and how costly is the wall in MoTe$_2$?

*Take a flat bilayer of MoTe$_2$ in parallel stacking, both layers free to slide, with $a=0.352$ nm, $C_{11}=85$ N/m, $G=32$ N/m and an assumed barrier of 15 meV per cell.*

**Solution.** The two stable stackings are mirror images through the plane of the bilayer. They have equal energy without a perpendicular field, as part (c) requires, and opposite electric polarization. This is the arrangement used in sliding-ferroelectric memory, where moving the wall switches the area it crosses.

The slip between the stackings is $b=a/\sqrt3=0.2032$ nm. The cell area is $\tfrac{\sqrt3}{2}a^2=0.1073$ nm$^2$, so

$$V_0=\frac{0.015}{0.1073}\approx0.1398\ \text{eV/nm}^2 .$$

Since 1 N/m is 6.2415 eV/nm$^2$, the shear wall has $K=32\times6.2415/2=99.86$ eV/nm$^2$. Hence

$$w=0.2032\sqrt{\frac{99.86}{2\times0.1398}}\approx3.84\ \text{nm},$$

$$\sigma=\frac4\pi\times0.1398\times3.841\approx0.684\ \text{eV/nm},$$

or about 110 pJ/m. The decay length is $\ell=1.22$ nm.

For the tensile wall $G$ is replaced by $C_{11}$, and both results grow by $\sqrt{85/32}\approx1.63$. This gives $w\approx6.26$ nm and $\sigma\approx1.11$ eV/nm. With equal barrier and slip, the shear wall is the cheaper of the two as long as the layers stay flat. A tensile wall stretches one layer and compresses the other, so an unsupported bilayer can bend there. Bending relieves the strain and can make the tensile wall the cheaper one.

## (h) How far can these numbers be trusted?

*Size the main neglected effects for the shear wall.*

**Solution.**

*Atomic rows.* The rows are 0.176 nm apart, about one seventh of $\ell$. Replacing the integral by a sum over rows changes $\sigma$ by $-0.03\%$. The energies of a wall centred on a row and of one centred between rows differ by less than $10^{-9}\sigma$. With $\ell$ equal to one row spacing the difference is $3.2\times10^{-3}\sigma$. In this model the lattice therefore hardly pins the wide wall.

*Thermal motion.* At 358 K, $k_BT=0.0309$ eV. Near a minimum the registry curvature is $V''(0)=2\pi^2V_0/b^2=K/\ell^2$. Treat the relative slip as one classical field with stiffness $K$. A mode of wave number $q$ then has stiffness $K(q^2+\ell^{-2})$, and summing up to $q_m^2=4\pi/A$, with $A$ the cell area, gives

$$\langle\delta u^2\rangle=\frac{k_BT}{4\pi K}\ln(1+q_m^2\ell^2)\approx(0.0113\ \text{nm})^2 .$$

Averaging $\cos(2\pi u/b)$ over Gaussian motion multiplies the barrier by $\exp[-\tfrac12(2\pi/b)^2\langle\delta u^2\rangle]$, a reduction of about 6%. The square-root laws then lower $\sigma$ by 3% and raise $w$ by 3%. The softer barrier is not the whole correction to the free energy of the wall. The wall also alters the modes themselves, since it can translate freely and it shifts the phase of the others. At harmonic order this adds $-k_BT/(\pi\ell)\approx-0.008$ eV/nm, a further 1.2%, so in this one-field model $\sigma$ falls by about 4%. This is likely an overestimate. The threefold potential of part (f) has wave vectors shorter by a factor $\tfrac23$, so the same motion in each direction lowers its barrier by only about 3%, and real layers have stiffer modes as well. With both slip components, the moduli $G$ and $C_{11}$ and the threefold potential, the harmonic sum over modes lowers the wall energy by about 2%.

*Wandering.* Suppose the wall is pinned at two points $L=100$ nm apart and has line tension $\sigma$. A sideways force $F$ at the middle is balanced by two segments of slope $y/(L/2)$, so $F=4\sigma y/L$. Equipartition gives

$$\sqrt{\langle y^2\rangle}=\sqrt{\frac{k_BTL}{4\sigma}}\approx1.1\ \text{nm}.$$

The time-averaged wall thus looks somewhat broader than its instantaneous profile. The estimate ignores the dependence of $\sigma$ on orientation. In flat layers, turning the wall away from the shear direction raises $\sigma$, which resists bending of the wall line, so the true wandering is smaller.

*Bulging.* Let the layer spacing rise by $h_0\operatorname{sech}^2(x/\ell)$, in proportion to $V$, and let each layer take half. With bending rigidity $D$ per layer the cost is

$$2\cdot\frac D2\cdot\frac{h_0^2}{4\ell^3}\int\left[(\operatorname{sech}^2z)''\right]^2dz=\frac{Dh_0^2}{4\ell^3}\cdot\frac{64}{21}.$$

The rough values $D=10$ eV and $h_0=0.02$ nm give 0.24% of $\sigma$. The barrier $V_0$ is understood as the one with relaxed spacing.

*Large strain.* The peak strain is $b/(2w)\approx2.65\%$ in each layer, with opposite signs. A cubic term in the elastic energy therefore cancels between identical layers at first order. Higher terms were not sized.

*Gate field.* A sheet polarization $P$ of about 0.5 pC/m, a rough value, in a perpendicular field $\mathcal E=1$ MV/cm separates the stackings by $2P\mathcal E$, which is 0.45% of $V_0$. This hardly alters the profile, but by part (c) the wall no longer rests unless something pins it. Since the rows hardly do, keeping an existing wall in place in such a field would need defects, edges or other walls.

**The real case.** The lattice constant and moduli are rough typical values for MoTe$_2$. The barrier is an assumed round value and the least certain input; the real one may be more than twice as large. A measured interlayer shear mode can test it, because the frequency of that mode grows as $\sqrt{V_0}$. In the threefold model, 15 meV per cell corresponds to about 12 cm$^{-1}$. Doubling the barrier at fixed $K$ and $b$ would divide $w$ and multiply $\sigma$ by $\sqrt2$, far more than the corrections for atomic rows, thermal softening and bulging sized above. Devices also break the assumption of free layers, because a substrate or contact can hold one of them. In the limit of one rigid layer $K$ doubles, and the shear wall has $w\approx5.4$ nm and $\sigma\approx0.97$ eV/nm. The computed widths of a few nanometres are thus estimates for a clean, straight wall, not measured values. The numerical output lists the remaining values for both walls.

## Computed results

```
Test: relaxed energy / formula = 0.99998
Test: relaxed width / formula = 1.00013
Test: largest profile error / b = 1.9e-05
Test: elastic share of energy = 0.5000
Test: slip share of layer 1 (K1=1, K2=3) = 0.7500
Ramp estimate: energy / sigma = 1.1107
Ramp estimate: length / w = 1.4142
Lattice constant a = 0.352 nm
Layer modulus C11 = 85 N/m
Layer shear modulus G = 32 N/m
Barrier per cell = 15 meV
1 N/m = 6.2415 eV/nm^2
Slip b = 0.2032 nm
Cell area = 0.1073 nm^2
Barrier V0 = 0.1398 eV/nm^2
shear wall: K = 99.86 eV/nm^2
shear wall: ell = 1.223 nm
shear wall: width w = 3.841 nm
shear wall: strain full width at half max = 3.220 nm
shear wall: energy sigma = 0.6836 eV/nm
shear wall: sigma = 109.5 pJ/m
shear wall: peak strain per layer = 2.65 %
shear wall: threefold shape, energy change = +2.73 %
shear wall: row spacing = 0.176 nm
shear wall: discrete rows, energy change = -0.029 %
tensile wall: K = 265.26 eV/nm^2
tensile wall: ell = 1.993 nm
tensile wall: width w = 6.260 nm
tensile wall: strain full width at half max = 5.248 nm
tensile wall: energy sigma = 1.1142 eV/nm
tensile wall: sigma = 178.5 pJ/m
tensile wall: peak strain per layer = 1.62 %
tensile wall: threefold shape, energy change = +2.73 %
tensile wall: row spacing = 0.305 nm
tensile wall: discrete rows, energy change = -0.033 %
Pinning barrier / sigma, both walls, below 1e-09
Pinning barrier / sigma if ell = row spacing: 3.2e-03
Temperature = 358 K, kT = 0.0309 eV
Thermal rms relative slip = 0.0113 nm
Thermal change of barrier = -5.9 %
Resulting change of sigma = -3.0 %
Resulting change of w = +3.1 %
Wall pinned over 100 nm: midpoint rms = 1.06 nm
Bending rigidity = 10 eV, bulge = 0.02 nm
Bending energy / sigma = 0.24 %
Sheet polarization = 0.5 pC/m
Gate field = 1 MV/cm
Stacking energy difference / V0 = 0.45 %
```
